# The DEER dipolar kernel and its inversion by nonnegative Tikhonov regularization

## Result

Two spins $S=1/2$ at distance $r$, randomly oriented, modulate the four-pulse DEER echo by

$$K(t,r)=\int_0^1\cos[(1-3z^2)\varphi]\,dz=\frac{\cos\varphi\,C(\xi)+\sin\varphi\,S(\xi)}{\xi},\qquad \varphi=\frac{Dt}{r^3},\quad \xi=\sqrt{\frac{6\varphi}{\pi}},$$

with $D=\mu_0g^2\mu_B^2/(4\pi\hbar)$ and the Fresnel integrals $C(x)=\int_0^x\cos(\pi u^2/2)\,du$, $S(x)=\int_0^x\sin(\pi u^2/2)\,du$. Sample $K$ on any $N\times M$ grid with $0\le t\le T$, $r\ge r_{\min}$, and set $c=2DT/r_{\min}^3$. For every integer $n>c/2$,

$$\sigma_{n+1}(K)\le\sqrt{NM}\,\epsilon_n,\qquad \epsilon_n=\frac{2\,e^{\sqrt{4n^2-c^2}-2n\beta}}{1-e^{-2\beta}},\qquad\cosh\beta=\frac{2n}{c},$$

which falls faster than any exponential. Rapid decay holds only in this sense: it needs finite windows, and when $c$ is large, as in the long window of the example, the first singular values fall slowly. The distance distribution is recovered from $\min_{x\ge0}\|Ax-y\|^2+\alpha^2\|Lx\|^2$ by an active-set method, with $\alpha$ the grid minimizer of $\mathcal G(\alpha)=N\|Ax_\alpha-y\|^2/(N-\operatorname{tr}H_\alpha)^2$. The symbols $A$, $y$, $L$, $H_\alpha$ are defined below.

## The signal

**Coupling.** With moments $\boldsymbol\mu=-g\mu_B\mathbf S$ and isotropic $g$, the dipolar energy divided by $\hbar$ is $\omega_{dd}[\mathbf S_A\cdot\mathbf S_B-3(\mathbf S_A\cdot\mathbf n)(\mathbf S_B\cdot\mathbf n)]$, where $\omega_{dd}=D/r^3$ in rad/s and $\mathbf n=(\sin\theta,0,\cos\theta)$ is the interspin direction, with the field along the third axis. The $S_{Az}S_{Bz}$ term has coefficient $a=\omega_{dd}(1-3z^2)$, $z=\cos\theta$. Let $F=S_{A+}S_{B-}+S_{A-}S_{B+}$. The scalar product contains $\tfrac12F$ and $-3\sin^2\theta\,S_{Ax}S_{Bx}$ contains $-\tfrac34\sin^2\theta\,F$, so $F$ has coefficient $\omega_{dd}(\tfrac12-\tfrac34\sin^2\theta)=-a/4$. It connects states separated by $\omega_A-\omega_B$ and is negligible if $\omega_{dd}\ll|\omega_A-\omega_B|$. The remaining terms change the total $S_z$, connect states at least a Larmor frequency apart, and are negligible at high field. Exchange is assumed absent. In the rotating frames

$$\mathcal H=\Omega_AS_{Az}+\Omega_BS_{Bz}+aS_{Az}S_{Bz},$$

so spin A precesses at $\Omega_A+am$ when B has projection $m=\pm\tfrac12$.

**Echo.** The sequence on A is $\pi/2-\tau_1-\pi-(\tau_1+\tau_2)-\pi-\tau_2-$echo, with an ideal pump $\pi$ pulse on B a time $\tau_1+t$ after the first $\pi$ pulse. Each $\pi$ pulse on A reverses the sign of the phase accumulated so far, so the three delays contribute with relative signs $+,-,+$. The offset gives $\Omega_A[\tau_1-(\tau_1+\tau_2)+\tau_2]=0$. The pump turns $m$ into $-m$ for all later times, so the dipolar phase is

$$am\,[\tau_1-(\tau_1+t)+(\tau_2-t)-\tau_2]=-2amt .$$

The third term is positive because two reversals act on it, and the fourth is negative because of the pump alone. With $m=\pm\tfrac12$ equally populated (high temperature), the echo is $\tfrac12(e^{-iat}+e^{iat})=\cos at$.

**Powder average.** Without orientation selection the weight is $dz\,d\phi/4\pi$. The integrand is independent of the azimuth $\phi$ and even in $z$, which gives the integral over $[0,1]$. Expanding, $\cos(\varphi-3\varphi z^2)=\cos\varphi\cos3\varphi z^2+\sin\varphi\sin3\varphi z^2$. The substitution $u=\xi z$ makes $3\varphi z^2=\pi u^2/2$ and $dz=du/\xi$, with upper limit $\xi$, which is the Fresnel form. $K$ is even in $t$, so $|\varphi|$ is used. At $\varphi=0$ the formula is $0/0$ with limit 1 and needs a guard. Two errors to guard against in code are using $\omega_{dd}/2\pi$ in $\varphi$ and swapping $S$ and $C$, which some routines return in that order.

**Limits.** For small $\varphi$, $\cos x\approx1-x^2/2$ and $\int_0^1(1-3z^2)^2dz=1-2+\tfrac95=\tfrac45$ give $K\approx1-\tfrac25\varphi^2$. Early times therefore measure only $\langle r^{-6}\rangle$. For large $\varphi$ put $p=3\varphi$ and write $K=\operatorname{Re}e^{i\varphi}(I_\infty-J)$ with $I_\infty=\int_0^\infty e^{-ipz^2}dz$ and $J=\int_1^\infty e^{-ipz^2}dz$. Rotating the contour, $z=e^{-i\pi/4}s$, turns $I_\infty$ into a Gaussian integral, $I_\infty=\tfrac12\sqrt{\pi/p}\,e^{-i\pi/4}$. Since $e^{-ipz^2}=-(2ipz)^{-1}\,\partial_ze^{-ipz^2}$, two partial integrations give

$$J=\frac{e^{-ip}}{2ip}-\frac{J_2}{2ip},\qquad J_2=\int_1^\infty\frac{e^{-ipz^2}}{z^2}dz=\frac{e^{-ip}}{2ip}-\frac{3}{2ip}\int_1^\infty\frac{e^{-ipz^2}}{z^4}dz .$$

Then $|J_2|\le\frac1{2p}+\frac3{2p}\cdot\frac13=\frac1p$. Also $-\operatorname{Re}[e^{-2i\varphi}/(6i\varphi)]=\sin2\varphi/(6\varphi)$. Hence

$$K=\sqrt{\frac{\pi}{12\varphi}}\cos\!\left(\varphi-\frac\pi4\right)+\frac{\sin2\varphi}{6\varphi}+R,\qquad|R|\le\frac1{2p^2}=\frac1{18\varphi^2}.$$

The strong component at $\omega_{dd}$ comes from perpendicular orientations ($z=0$), the weak one at $2\omega_{dd}$ from parallel ones ($z=1$).

**Background.** Let the pump invert a fraction $\lambda$ of B spins. Phases from several inverted spins add, and their $m$ values are independent, so the cosines multiply. A remote spin placed uniformly in a volume $\mathcal V$ contributes the mean factor $1-\frac{\lambda}{\mathcal V}\int(1-\cos at)\,d^3r$. For $C_s\mathcal V$ independent spins and $\mathcal V\to\infty$ the product tends to $B=\exp[-\lambda C_s\int4\pi r^2(1-K)\,dr]$. From $r^3=Dt/\varphi$, $r^2|dr|=Dt\,d\varphi/(3\varphi^2)$. One partial integration reduces $\int_0^\infty(1-\cos q\varphi)\varphi^{-2}d\varphi$ to $q\int_0^\infty\sin(q\varphi)\,\varphi^{-1}d\varphi=\pi|q|/2$. The mean of $|1-3z^2|$ is twice $\int_0^{1/\sqrt3}(1-3z^2)dz=\frac2{3\sqrt3}$, because the signed integral over $[0,1]$ vanishes. Therefore

$$\int_0^\infty\frac{1-K}{\varphi^2}d\varphi=\frac\pi2\cdot\frac4{3\sqrt3}=\frac{2\pi}{3\sqrt3},\qquad B=e^{-kt},\qquad k=\frac{4\pi}3\cdot\frac{2\pi}{3\sqrt3}\lambda C_sD=\frac{8\pi^2}{9\sqrt3}\lambda C_sD .$$

**Linear model.** The partner spin, with distance density $P(r)$, is pumped with probability $\lambda$, so $V=B[1-\lambda+\lambda\int KP\,dr]$. Here $\lambda$ and $B$ are taken as known. On a uniform grid,

$$y=V-(1-\lambda)B=Ax+\varepsilon,\qquad A=\lambda\operatorname{diag}(B)K,\qquad x_j=P(r_j)\Delta r,$$

with $x$, $y$, $A$ dimensionless and $\varepsilon$ white Gaussian noise of standard deviation $\sigma$. Dividing the data by $B$ instead would make the noise grow with $t$ and invalidate the criterion derived below.

## Singular values

Define $J_n(x)=\frac1{2\pi}\int_{-\pi}^{\pi}e^{ix\sin\vartheta-in\vartheta}d\vartheta$, the Fourier coefficients of $e^{ix\sin\vartheta}$. The change $\vartheta\to-\vartheta$ shows that $J_n$ is real, and $\vartheta\to\pi-\vartheta$ gives $J_{-n}=(-1)^nJ_n$. Shifting $\vartheta$ by $\pi/2$ in the Fourier series gives $e^{ix\cos\vartheta}=\sum_ni^nJ_ne^{in\vartheta}$. Since $i^{-n}(-1)^n=i^n$, the terms $\pm n$ pair to $2i^nJ_n\cos n\vartheta$, and the real part keeps even $n$. With $\cos\vartheta=t/T$, $x=(1-3z^2)\omega_{dd}T$ and the Chebyshev polynomials $T_n(\cos\vartheta)=\cos n\vartheta$,

$$K(t,r)=\sum_{m\ge0}a_m(r)\,T_{2m}(t/T),\qquad a_m=(2-\delta_{m0})(-1)^m\int_0^1J_{2m}\big((1-3z^2)\omega_{dd}T\big)\,dz .$$

Each term is a function of $t$ times a function of $r$, so the sum $K_n$ over $m<n$ has rank at most $n$.

The integrand of $J_\nu$, for integer $\nu$, is entire and $2\pi$-periodic, so the contour may be moved to $\vartheta-i\beta$, $\beta>0$. There $i\sin(\vartheta-i\beta)=i\sin\vartheta\cosh\beta+\cos\vartheta\sinh\beta$ and $|e^{-i\nu(\vartheta-i\beta)}|=e^{-\nu\beta}$, so $|J_\nu(x)|\le e^{|x|\sinh\beta-\nu\beta}$. Because $|1-3z^2|\le2$ and $r\ge r_{\min}$, $|x|\le c$. With $|T_{2m}|\le1$,

$$|K-K_n|\le2\sum_{m\ge n}e^{c\sinh\beta-2m\beta}=\frac{2e^{c\sinh\beta-2n\beta}}{1-e^{-2\beta}} .$$

The exponent is smallest at $c\cosh\beta=2n$, which has a solution $\beta>0$ when $n>c/2$, and then $c\sinh\beta=\sqrt{4n^2-c^2}$. This is $\epsilon_n$. For $n\gg c$, $\beta\approx\ln(4n/c)$ and $\epsilon_n\approx2(ec/4n)^{2n}$.

The null space of $K_n$ has dimension at least $M-n$, so it contains a unit vector $v$ in the span of the first $n+1$ right singular vectors of $K$. For it $\sigma_{n+1}\le\|Kv\|=\|(K-K_n)v\|\le\|K-K_n\|_F\le\sqrt{NM}\,\epsilon_n$. The same argument, applied to $A$ and to $\lambda\operatorname{diag}(B)$ times the SVD of $K$ truncated at rank $k-1$, gives $\sigma_k(A)\le\lambda\sigma_k(K)$, since $B\le1$. As $r_{\min}\to0$ or $T\to\infty$, $c$ diverges and the bound never begins.

The bound proves the collapse but places its onset late. A counting estimate does better: the functions $\cos(k\pi t/T)$ are orthogonal on $[0,T]$ and spaced $\pi/T$ in frequency, so a band $[0,\Omega]$ holds about $\Omega T/\pi$ of them. The strong band $\Omega=\omega_{dd}(r_{\min})$ gives $c/2\pi$ and the weak band $2\omega_{dd}(r_{\min})$ gives $c/\pi$. These counts are heuristic and are compared with computed values below.

With $A=\sum_k\sigma_k(A)\,u_kv_k^{\mathsf T}$, least squares gives $x=\sum_k v_k(u_k^{\mathsf T}y)/\sigma_k(A)$. Each $u_k^{\mathsf T}\varepsilon$ has standard deviation $\sigma$, so the noise in component $k$ is $\sigma/\sigma_k(A)$, while the true component is at most $\|x_0\|$. Component $k$ can carry information only if $\lambda\sigma_k(K)\|x_0\|>\sigma$.

## The regularized problem

Let $L$ be the $M\times M$ tridiagonal matrix with 2 on the diagonal and $-1$ beside it, the second difference with $P=0$ outside the window. The identity $2\sin jq-\sin(j+1)q-\sin(j-1)q=4\sin^2(q/2)\sin jq$ with $q=k\pi/(M+1)$ shows that its eigenvalues are $4\sin^2[k\pi/(2M+2)]$, all in $(0,4)$. So $G=A^{\mathsf T}A+\alpha^2L^{\mathsf T}L$ is positive definite. With $b=A^{\mathsf T}y$ the objective is $2f+\|y\|^2$, $f=\tfrac12x^{\mathsf T}Gx-b^{\mathsf T}x$. It grows without bound on a closed set, so a minimizer exists. Since $(Lx)_j\approx-\Delta r^3P''(r_j)$, the penalty is $\alpha^2\Delta r^5\int P''^2dr$, and values of $\alpha$ from different distance grids, at a fixed time grid, are comparable only through $\alpha^2\Delta r^5$.

**Optimality.** Let $w=b-Gx=-\nabla f$ and let the passive set be $\mathcal P=\{j:x_j>0\}$. A passive coordinate can move both ways, so $w_j=0$ there. A zero coordinate can only increase, so $w_j\le0$. These Karush–Kuhn–Tucker (KKT) conditions are also sufficient. For feasible $x'$, $f(x')-f(x)=-w^{\mathsf T}(x'-x)+\tfrac12(x'-x)^{\mathsf T}G(x'-x)$, and $-w^{\mathsf T}(x'-x)=-w^{\mathsf T}x'\ge0$ because $w^{\mathsf T}x=0$. The quadratic term is positive for $x'\ne x$, so the minimizer is unique.

**Stability.** For data $y_1,y_2$ the same inequality gives $w_1^{\mathsf T}(x_2-x_1)\le0$ and $w_2^{\mathsf T}(x_1-x_2)\le0$. Add them, with $\delta=x_1-x_2$ and $w_1-w_2=A^{\mathsf T}\delta y-G\delta$:

$$\|A\delta\|^2+\alpha^2\|L\delta\|^2=\delta^{\mathsf T}G\delta\le\delta y^{\mathsf T}A\delta\le\|\delta y\|\,\|A\delta\| .$$

Dropping the second term gives $\|A\delta\|\le\|\delta y\|$. Moving the first to the right, and using $s(Y-s)\le Y^2/4$, gives $\|L\delta\|\le\|\delta y\|/(2\alpha)$. The fit $\hat y=Ax_\alpha$ is Lipschitz in the data, and the noise gain into the curvature of $P$ is at most $1/(2\alpha)$ whatever the singular values are.

**Monotone residual.** Let $\rho_i$ be the squared residual and $\eta_i=\|Lx\|^2$ at $\alpha_1<\alpha_2$. Optimality gives $\rho_1+\alpha_1^2\eta_1\le\rho_2+\alpha_1^2\eta_2$ and $\rho_2+\alpha_2^2\eta_2\le\rho_1+\alpha_2^2\eta_1$. The sum is $(\alpha_2^2-\alpha_1^2)(\eta_2-\eta_1)\le0$, so $\eta_2\le\eta_1$, and the first inequality then gives $\rho_1\le\rho_2$. A sweep that violates this has a solver fault.

## Choosing $\alpha$

**Leave-one-out.** Let $a_i^{\mathsf T}$ be row $i$ of $A$, let $x^{[i]}$ minimize the objective $F_{-i}$ with datum $i$ removed, and let $y'$ equal $y$ except $y'_i=a_i^{\mathsf T}x^{[i]}$. The full objective for $y'$ is $F_{-i}(x)+(a_i^{\mathsf T}x-y_i')^2\ge F_{-i}(x^{[i]})$, with equality at $x^{[i]}$. So $x^{[i]}$ solves the full problem for $y'$, with or without the constraint. Without it, $\hat y=H_\alpha y$ with $H_\alpha=AG^{-1}A^{\mathsf T}$, and component $i$ of $H_\alpha y'$ reads $y_i'=\hat y_i+H_{ii}(y_i'-y_i)$. Rearranged, $y_i-y_i'=(y_i-\hat y_i)/(1-H_{ii})$. Replacing each $H_{ii}$ by the mean $d/N$, $d=\operatorname{tr}H_\alpha$, turns the mean squared prediction error into generalized cross-validation (GCV), $N\|\hat y-y\|^2/(N-d)^2$.

With $\tilde A=AL^{-1}$, $G=L^{\mathsf T}(\tilde A^{\mathsf T}\tilde A+\alpha^2)L$ and $H_\alpha=\tilde A(\tilde A^{\mathsf T}\tilde A+\alpha^2)^{-1}\tilde A^{\mathsf T}$. Hence $\operatorname{tr}H_\alpha=\sum_ks_k^2/(s_k^2+\alpha^2)$, with $s_k$ the singular values of $\tilde A$.

We have derived the dipolar kernel and a bound on its singular values, shown that the nonnegative regularized solution is unique and its fit stable, and obtained the GCV criterion from the leave-one-out formula of the unconstrained problem. What remains is to treat the degrees of freedom under the constraint, and to give the algorithm, a worked example, the failure modes and the numerical check.
